**Apparent rate growth and mass enhancement without inelastic scattering**

The program tests the extended Drude form σ = D/(Γ − iωμ), where D is the intraband weight, Γ the apparent rate and μ the apparent mass ratio. It asserts that two Drude terms with constant rates give the derived Γ and μ, that μ(0) follows from Γ by causality, and that one carrier with retarded friction gives the same current pulse. A direct solution of an elastic Boltzmann model on an anisotropic Fermi circle is compared with the projected formula, and Γ is asserted to grow with frequency; the angle grid is too coarse for converged low-frequency values. The electron-boson inversion is tried first on a true boson spectrum and then on the two elastic terms, where it returns a phantom peak. The graphene interband term is compared with an explicit sum over numerically diagonalized Dirac states. For two graphene sheets with rough typical inputs, Γ rises from 0.0067 to 0.0145 eV and μ(0) is 1.72, although both true rates are constant. With a sharp zero-temperature interband edge, the interband tail of one clean sheet raises Γ by 38 percent at 0.15 eV, while it lowers μ slightly at zero frequency; lifetime broadening of the states, omitted here, would change these numbers. The last lines of output give rough sizes of several neglected effects; optical and substrate phonons are not included.

## Numerical verification

```python
"""
Result under test: a frequency-dependent extended-Drude rate and an apparent
mass enhancement arise without inelastic scattering, from two ordinary Drude
terms, from anisotropic elastic scattering, or from an interband tail.

Definition: sigma(w) = D / (Gamma(w) - i w mu(w)), time factor exp(-i w t).
D: intraband weight; Gamma: apparent rate; mu: apparent mass ratio.
For two Drude terms with weights w1, w2 and rates g1, g2:
  gbar = w1 g1 + w2 g2, gx = w1 g2 + w2 g1, V = w1 w2 (g1-g2)^2,
  Gamma = gbar - V gx/(gx^2+w^2), mu = 1 + V/(gx^2+w^2).
Energies and rates are in eV, sheet conductivity in e^2/hbar.
Example: two doped graphene sheets in parallel, with rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, null_space
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
hbar_ev = const.hbar / const.e


def drude(w, fermi, rate):
    return fermi / pi / (rate - 1j * w)


def interband(w, fermi):
    """Zero-temperature interband part without broadening, for w < 2 fermi."""
    return 1j / (4 * pi) * np.log((2 * fermi - w) / (2 * fermi + w))


def extended(w, sigma, weight):
    z = weight / sigma
    return z.real, -z.imag / w


# ---- inputs (rough typical values for graphene devices) ----
fermi = np.array([0.20, 0.30])            # eV
mobility = np.array([10000.0, 1000.0])    # cm^2/Vs
velocity = 1.0e6                          # m/s
temperature = 77.0                        # K
spacer = 10e-9                            # m
rates = hbar_ev * velocity**2 / (mobility * 1e-4 * fermi)
hv = hbar_ev * velocity                   # eV m
kf = fermi / hv                           # 1/m
density = kf**2 / pi * 1e-4               # 1/cm^2

# ---- intraband weight: energy cost of shifting a Dirac Fermi disc ----
phi = np.arange(400) * 2 * pi / 400


def disc_energy(q):
    edge = q * np.cos(phi) + np.sqrt(1 - (q * np.sin(phi))**2)
    return 4 / (4 * pi**2) * np.mean(edge**3 / 3) * 2 * pi


q = 0.01
stiffness = (disc_energy(q) - 2 * disc_energy(0) + disc_energy(-q)) / q**2
assert abs(stiffness * pi - 1) < 1e-4     # finite-difference error ~ q^2

# ---- interband part: explicit sum over numerically found Dirac states ----
nodes, gl = np.polynomial.legendre.leggauss(40)
u, gl = (nodes + 1) / 2, gl / 2
angles = (np.arange(16) + 0.3) * 2 * pi / 16
vx = np.array([[0, 1], [1, 0]], complex)


def kubo_interband(w, ef):
    total = 0.0
    for ui, gi in zip(u, gl):
        k = ef / ui
        for th in angles:
            h = k * np.array([[0, np.exp(-1j * th)], [np.exp(1j * th), 0]])
            e, s = np.linalg.eigh(h)
            gap = e[1] - e[0]
            m2 = abs(s[:, 1].conj() @ vx @ s[:, 0])**2
            total += (gi * ef / ui**2 * k * 2 * pi / 16
                      * 2 * m2 / (gap * (gap**2 - w**2)))
    return -1j * w * 4 / (4 * pi**2) * total


for w in (0.05, 0.15, 0.25):
    assert abs(kubo_interband(w, 0.2) / interband(w, 0.2) - 1) < 1e-8

# ---- two Drude terms ----
D = fermi.sum() / pi
wt = fermi / fermi.sum()
gbar = wt @ rates
gx = wt[0] * rates[1] + wt[1] * rates[0]
V = wt[0] * wt[1] * (rates[0] - rates[1])**2
gamma0 = rates[0] * rates[1] / gx
lam0 = V / gx**2


def two_drude(w):
    return drude(w, fermi[0], rates[0]) + drude(w, fermi[1], rates[1])


def gamma_direct(w):
    return (D / two_drude(w)).real


for w in (0.001, 0.01, 0.03, 0.2):
    G, m = extended(w, two_drude(w), D)
    assert abs(G / (gbar - V * gx / (gx**2 + w**2)) - 1) < 1e-11
    assert abs(m / (1 + V / (gx**2 + w**2)) - 1) < 1e-11
assert abs(gamma_direct(0.0) / gamma0 - 1) < 1e-12
moment_mass = (wt @ rates**-2) / (wt @ rates**-1)**2
assert abs(moment_mass - 1 - lam0) < 1e-12

# local exponent of the rate growth at w = gx, by finite difference
growth = [gamma_direct(gx * np.exp(s)) - gamma0 for s in (-1e-3, 1e-3)]
exponent = np.log(growth[1] / growth[0]) / 2e-3
assert abs(exponent - 1) < 1e-5

# causality: the mass follows from the rate alone
kk = quad(lambda x: (gamma_direct(gx * x) - gamma0) / x**2, 0, np.inf)[0]
kk_lam = 2 / pi * kk / gx
assert abs(kk_lam / lam0 - 1) < 1e-6

# same current pulse from one carrier with retarded friction
friction = np.array([[-gbar, V], [1.0, -gx]])
for t in (0.3 / gx, 1 / gx, 4 / gx):
    assert abs(expm(friction * t)[0, 0] - wt @ np.exp(-rates * t)) < 1e-11

# ---- elastic collisions on one anisotropic Fermi circle ----
n = 24
th = (np.arange(n) + 0.5) * 2 * pi / n
vhat = np.cos(th) / np.linalg.norm(np.cos(th))


def circle(strength):
    s = 1 + strength * np.cos(4 * th)
    W = np.outer(s, s) * np.exp(0.7 * np.cos(th[:, None] - th)) / n
    return np.diag(W.sum(1)) - W


def circle_direct(C, w):
    x = np.linalg.solve(C - 1j * w * np.eye(n), vhat.astype(complex))
    return extended(w, vhat @ x, 1.0)


C = circle(0.8)
Q = null_space(vhat[None, :])
c, U = np.linalg.eigh(Q.T @ C @ Q)
b2 = (U.T @ Q.T @ C @ vhat)**2
mean_rate = vhat @ C @ vhat
wgrid = np.geomspace(0.01, 30, 40)
circle_G = []
for w in wgrid:
    G, m = circle_direct(C, w)
    circle_G.append(G)
    assert abs(G - mean_rate + np.sum(b2 * c / (c**2 + w**2))) < 1e-9
    assert abs(m - 1 - np.sum(b2 / (c**2 + w**2))) < 1e-9
assert np.all(np.diff(circle_G) > 0)
iso = [circle_direct(circle(0.0), w)[0] for w in wgrid]
assert np.ptp(iso) < 1e-10
circle_mass = circle_direct(C, 0.01)[1]

# ---- electron-boson inversion, first on a true boson spectrum ----


def true_boson(x):
    return x * np.exp(-x)


def integrated_rate(w):
    return quad(lambda e: 2 * pi * (1 - (1 + e) * np.exp(-e)), 0, w,
                epsabs=1e-13, epsrel=1e-12)[0]


for w in (0.5, 1.5, 4.0):
    phase = 2 * pi * quad(lambda x: (w - x) * true_boson(x), 0, w)[0]
    assert abs(phase / integrated_rate(w) - 1) < 1e-9
    h = 2e-3
    second = (integrated_rate(w + h) - 2 * integrated_rate(w)
              + integrated_rate(w - h)) / h**2
    assert abs(second / (2 * pi) - true_boson(w)) < 1e-5
boson_kk = 2 / pi * (quad(lambda w: integrated_rate(w) / w**3, 1e-3, 1)[0]
                     + quad(lambda y: y * integrated_rate(1 / y), 1e-4, 1)[0])
boson_lam = 2 * quad(lambda x: np.exp(-x), 0, np.inf)[0]
assert abs(boson_kk / boson_lam - 1) < 2e-3   # both ends of range are cut


# ---- phantom boson spectrum of the two elastic Drude terms ----
def phantom(w):
    return V * gx / pi * w * (3 * gx**2 - w**2) / (gx**2 + w**2)**3


def invert(rate_function, w, h=1e-4):
    f = [(w + s) * rate_function(w + s) for s in (-h, 0.0, h)]
    return (f[0] - 2 * f[1] + f[2]) / h**2 / (2 * pi)


for w in (0.004, 0.01, 0.03):
    assert abs(invert(gamma_direct, w) - phantom(w)) < 1e-4
top = minimize_scalar(lambda x: -phantom(gx * x), bounds=(0.05, 1.5),
                      method="bounded", options={"xatol": 1e-9})
low = minimize_scalar(lambda x: phantom(gx * x), bounds=(1.8, 5),
                      method="bounded", options={"xatol": 1e-9})
assert abs(top.x - (np.sqrt(2) - 1)) < 1e-5
phantom_lam = 2 * gx * quad(lambda x: phantom(gx * x) / (gx * x),
                            0, np.inf)[0]
assert abs(phantom_lam / lam0 - 1) < 1e-7


def full_sigma(w):
    return two_drude(w) + interband(w, fermi[0]) + interband(w, fermi[1])


scan = np.arange(0.001, 0.15, 0.0001)
inverted = invert(lambda w: (D / full_sigma(w)).real, scan)
negative = scan[inverted < 0]

# ---- interband tail on one clean sheet ----
ef, rate = fermi[0], rates[0]
D1 = ef / pi


def sheet(w):
    return drude(w, ef, rate) + interband(w, ef)


tail = []
for w in (0.05, 0.10, 0.15):
    a = np.log((2 * ef + w) / (2 * ef - w)) / (4 * w * ef)
    den = (1 - a * w**2)**2 + (a * rate * w)**2
    G, m = extended(w, sheet(w), D1)
    assert abs(G * den / rate - 1) < 1e-10
    assert abs(m * den / (1 - a * w**2 - a * rate**2) - 1) < 1e-10
    assert G > rate and m > 1
    tail.append((w, G, m))
mass_shift = extended(1e-5, sheet(1e-5), D1)[1] - 1
assert mass_shift < 0
assert abs(mass_shift + rate**2 / (4 * ef**2)) < 1e-7
w_unity = brentq(lambda w: extended(w, sheet(w), D1)[1] - 1,
                 0.3 * rate, 3 * rate)
w_cancel = brentq(lambda w: sheet(w).imag, ef, 1.95 * ef)

# ---- sizes of neglected effects ----
kt = const.k * temperature / const.e


def thermal_moment(p):
    f = lambda x: (ef + kt * x)**p / (4 * np.cosh(x / 2)**2)
    return quad(f, -min(28, ef / kt), 28)[0]


# rate proportional to 1/energy; weight proportional to energy
thermal_lam = (thermal_moment(3) * thermal_moment(1)
               / thermal_moment(2)**2 - 1)
deform, sound, mass_density = 18.0, 2.0e4, 7.6e-7   # rough: eV, m/s, kg/m^2
acoustic = (fermi[1] * deform**2 * kt
            / (4 * hv**2 * mass_density * sound**2 / const.e))
ee_scale = (gx**2 + (pi * kt)**2) / ef
bond = 1.42e-10                                     # rough, m
hop = 2 * hv / (3 * bond)
kx = 4 * pi / (3 * np.sqrt(3) * bond) + kf[1] * np.cos(phi)
ky = kf[1] * np.sin(phi)
band = hop * abs(np.exp(1j * ky * bond) + 2 * np.exp(-0.5j * ky * bond)
                 * np.cos(np.sqrt(3) / 2 * kx * bond))
warping = np.ptp(band) / (2 * band.mean())
barrier = 1.0                                       # rough, eV
kappa = np.sqrt(2 * const.m_e * barrier * const.e) / const.hbar
log_tunnel = -2 * kappa * spacer / np.log(10)
field_drop = (gx / hbar_ev * const.mu_0 * spacer
              * abs(two_drude(gx)) * const.e**2 / const.hbar)
field_limit = 0.01 * kf[0] * rates[0] * 1e-8        # MV/cm

# ---- printed results ----
print("INPUTS (rough typical): clean sheet, dirty sheet")
print("Fermi energies: %.2f, %.2f eV" % tuple(fermi))
print("mobilities: %.0f, %.0f cm2/Vs" % tuple(mobility))
print("velocity: %.1e m/s; temperature: %.0f K" % (velocity, temperature))
print("spacer: %.0f nm" % (spacer * 1e9))
print("carrier densities: %.2e, %.2e cm^-2" % tuple(density))
print("TWO ELASTIC DRUDE TERMS")
print("constant rates: %.5f, %.5f eV" % tuple(rates))
print("weights: %.2f, %.2f; D = %.5f eV e2/hbar2" % (*wt, D))
print("gbar = %.5f eV; g = %.5f eV" % (gbar, gx))
print("V = %.4e eV^2" % V)
print("Gamma(0) = %.5f eV = %.2f 1/ps"
      % (gamma0, gamma0 / hbar_ev * 1e-12))
print("Gamma(high) = %.5f eV = %.2f 1/ps"
      % (gbar, gbar / hbar_ev * 1e-12))
print("Gamma(high)/Gamma(0) = %.3f" % (gbar / gamma0))
print("mu(0) = %.4f; from rate by causality %.4f" % (1 + lam0, 1 + kk_lam))
print("growth exponent at w = g: %.4f" % exponent)
print("w(eV): Gamma(eV), mu | with interband: Gamma(eV), mu")
for w in (0.005, 0.01, 0.02, 0.05, 0.10):
    print("%.3f: %.5f, %.4f | %.5f, %.4f"
          % (w, *extended(w, two_drude(w), D), *extended(w, full_sigma(w), D)))
print("ONE ANISOTROPIC ELASTIC BAND, COARSE GRID (mean rate = %.4f, arb.)" % mean_rate)
print("Gamma low, high: %.4f, %.4f (arb.)" % (circle_G[0], circle_G[-1]))
print("mu at low frequency: %.4f" % circle_mass)
print("PHANTOM BOSON SPECTRUM")
print("peak at %.5f eV, height %.4f" % (top.x * gx, -top.fun))
print("sign change at %.5f eV" % (np.sqrt(3) * gx))
print("negative depth/peak height: %.4f" % (low.fun / -top.fun))
print("phantom coupling 2*int F/W dW: %.4f" % phantom_lam)
print("with interband, minimum on 0.001-0.15 eV: %.5f" % inverted.min())
if negative.size:
    print("with interband, negative from %.4f to %.4f eV"
          % (negative[0], negative[-1]))
else:
    print("with interband, no negative region on this range")
print("INTERBAND TAIL, CLEAN SHEET, constant rate %.5f eV" % rate)
for w, G, m in tail:
    print("w = %.2f eV: Gamma = %.5f eV, ratio %.4f, mu %.4f"
          % (w, G, G / rate, m))
print("mu(0) - 1 = %.3e" % mass_shift)
print("mu passes 1 at %.5f eV" % w_unity)
print("reactive currents cancel at %.4f eV = %.4f E_F"
      % (w_cancel, w_cancel / ef))
print("NEGLECTED EFFECTS (rough sizes)")
print("kT = %.5f eV; clean-sheet thermal-spread mu(0)-1 = %.5f" % (kt, thermal_lam))
print("acoustic inputs: %.0f eV, %.0e m/s, %.1e kg/m2"
      % (deform, sound, mass_density))
print("acoustic-phonon rate, dirty sheet: %.2e eV" % acoustic)
print("e-e single-particle phase-space scale at w = g: %.2e eV" % ee_scale)
print("trigonal warping at 0.30 eV: +/- %.2f percent" % (100 * warping))
print("tunnel factor, %.0f eV barrier: 10^(%.1f)" % (barrier, log_tunnel))
print("relative field difference of sheets: %.2e" % field_drop)
print("field for 1 percent Fermi-disc shift: %.2e MV/cm" % field_limit)
print("PASS")
```

It prints:

```
INPUTS (rough typical): clean sheet, dirty sheet
Fermi energies: 0.20, 0.30 eV
mobilities: 10000, 1000 cm2/Vs
velocity: 1.0e+06 m/s; temperature: 77 K
spacer: 10 nm
carrier densities: 2.94e+12, 6.61e+12 cm^-2
TWO ELASTIC DRUDE TERMS
constant rates: 0.00329, 0.02194 eV
weights: 0.40, 0.60; D = 0.15915 eV e2/hbar2
gbar = 0.01448 eV; g = 0.01075 eV
V = 8.3471e-05 eV^2
Gamma(0) = 0.00672 eV = 10.20 1/ps
Gamma(high) = 0.01448 eV = 22.00 1/ps
Gamma(high)/Gamma(0) = 2.156
mu(0) = 1.7222; from rate by causality 1.7222
growth exponent at w = g: 1.0000
w(eV): Gamma(eV), mu | with interband: Gamma(eV), mu
0.005: 0.00810, 1.5938 | 0.00810, 1.5938
0.010: 0.01032, 1.3872 | 0.01033, 1.3876
0.020: 0.01274, 1.1619 | 0.01279, 1.1635
0.050: 0.01414, 1.0319 | 0.01445, 1.0423
0.100: 0.01439, 1.0083 | 0.01570, 1.0522
ONE ANISOTROPIC ELASTIC BAND, COARSE GRID (mean rate = 0.7534, arb.)
Gamma low, high: 0.5341, 0.7532 (arb.)
mu at low frequency: 1.3086
PHANTOM BOSON SPECTRUM
peak at 0.00445 eV, height 0.1675
sign change at 0.01862 eV
negative depth/peak height: -0.0294
phantom coupling 2*int F/W dW: 0.7222
with interband, minimum on 0.001-0.15 eV: -0.00197
with interband, negative from 0.0202 to 0.0332 eV
INTERBAND TAIL, CLEAN SHEET, constant rate 0.00329 eV
w = 0.05 eV: Gamma = 0.00340 eV, ratio 1.0322, mu 1.0159
w = 0.10 eV: Gamma = 0.00376 eV, ratio 1.1411, mu 1.0681
w = 0.15 eV: Gamma = 0.00453 eV, ratio 1.3770, mu 1.1734
mu(0) - 1 = -6.769e-05
mu passes 1 at 0.00329 eV
reactive currents cancel at 0.3334 eV = 1.6671 E_F
NEGLECTED EFFECTS (rough sizes)
kT = 0.00664 eV; clean-sheet thermal-spread mu(0)-1 = 0.00358
acoustic inputs: 18 eV, 2e+04 m/s, 7.6e-07 kg/m2
acoustic-phonon rate, dirty sheet: 1.96e-04 eV
e-e single-particle phase-space scale at w = g: 2.75e-03 eV
trigonal warping at 0.30 eV: +/- 1.62 percent
tunnel factor, 1 eV barrier: 10^(-44.5)
relative field difference of sheets: 4.40e-04
field for 1 percent Fermi-disc shift: 1.00e-04 MV/cm
PASS
```
